**Test of the binomial roughness of a randomly covered film**

The program tests $W=h\sqrt{np(1-p)}$, the rms height deviation after $n$ cycles that each raise a site by $h$ with probability $p$, without memory or rearrangement. For a surface of four sites it asserts, by exact enumeration of all histories, the finite-size factors and the variance of the mean square deviation from the ensemble mean, on which the scatter formula rests. It also asserts the variance and fourth moment from a height distribution built cycle by cycle, and compares the roughness, its growth, its scatter and its lateral averaging with a lattice simulation. The formulas for next-cycle blocking and for permanent site differences are asserted against separately computed height distributions. For a 12 nm alumina-like film with $h=0.30$ nm, $p=0.4$ and $n=100$, the output gives $W=1.470$ nm from the formula and 1.469 nm from the simulation. Blocking lowers this to 0.665 nm, a permanent spread of 0.05 in $p$ raises it to 2.095 nm, and settling on the lowest nearby site leaves 0.195 nm. The program asserts that the settled roughness is less than half the binomial value; the settling rule is an illustration, not a simulation of alumina chemistry.

## Check in Python

```python
"""Random-coverage roughness in atomic layer deposition.

Result under test: if in each of n cycles every site gains a step of height h
with probability p, independently of earlier cycles, and nothing moves, then
the rms height deviation is W = h*sqrt(n*p*(1-p)).
Symbols: q = p(1-p) is the variance of one cycle in steps squared,
v = n*q is the variance after n cycles, a is the lateral site spacing.
Lengths are in nm. Simulations use fixed random seeds.
"""
from fractions import Fraction
from itertools import combinations, product
from math import exp, log, pi, prod, sqrt

import numpy as np
from scipy import constants


def height_distribution(cycles, probability):
    """Distribution of the number of steps, built cycle by cycle."""
    dist = np.array([1.0])
    for _ in range(cycles):
        dist = np.convolve(dist, [1 - probability, probability])
    return dist


def variance(dist):
    steps = np.arange(len(dist))
    mean = dist @ steps
    return dist @ (steps - mean) ** 2


def fourth_moment(cycles, probability):
    """Derived fourth central moment of the number of steps."""
    q_one = probability * (1 - probability)
    v_all = cycles * q_one
    return 3 * v_all**2 + v_all * (1 - 6 * q_one)


def enumerate_surfaces(patterns, cycles, known_mean):
    """Exact averages over all histories of a small surface.

    Returns the mean squared roughness about the surface's own mean, and the
    variance of the mean square deviation about the known ensemble mean.
    """
    rough = first = second = Fraction(0)
    for history in product(patterns, repeat=cycles):
        weight = prod(chance for _, chance in history)
        heights = [sum(col) for col in zip(*(mask for mask, _ in history))]
        size = len(heights)
        own_mean = Fraction(sum(heights), size)
        rough += weight * sum((x - own_mean) ** 2 for x in heights) / size
        square = sum((x - known_mean) ** 2 for x in heights) / size
        first += weight * square
        second += weight * square**2
    return rough, second - first**2


# ---- small surfaces, exact rational arithmetic ----
small_p, small_n, small_sites = Fraction(1, 4), 3, 4
small_v = small_n * small_p * (1 - small_p)
independent = [
    (mask, prod(small_p if bit else 1 - small_p for bit in mask))
    for mask in product((0, 1), repeat=small_sites)
]
chosen_sets = list(combinations(range(small_sites), 1))
exact_count = [
    (tuple(int(i in chosen) for i in range(small_sites)),
     Fraction(1, len(chosen_sets)))
    for chosen in chosen_sets
]
paired = [
    ((b, b, c, c),
     (small_p if b else 1 - small_p) * (small_p if c else 1 - small_p))
    for b, c in product((0, 1), repeat=2)
]
small_mean = small_n * small_p
w2_ind, scatter_ind = enumerate_surfaces(independent, small_n, small_mean)
w2_count, _ = enumerate_surfaces(exact_count, small_n, small_mean)
w2_pair, _ = enumerate_surfaces(paired, small_n, small_mean)
assert w2_ind == small_v * (1 - Fraction(1, small_sites))
assert w2_count == small_v
assert w2_pair == small_v * (1 - Fraction(2, small_sites))
small_mu4 = fourth_moment(small_n, small_p)
assert scatter_ind == (small_mu4 - small_v**2) / small_sites

# ---- example: plasma-enhanced deposition of alumina, rough values ----
h, a, p, n = 0.30, 0.30, 0.4, 100
temperature, cycle_time, attempt_rate = 473.15, 5.0, 1e13
density, molar_mass = 3.0, 101.96      # g/cm3 (rough film value), g/mol
unit_volume = molar_mass / (2 * density * constants.N_A) * 1e21
cube_edge = unit_volume ** (1 / 3)
assert abs(cube_edge - h) < 0.05 * h

q = p * (1 - p)
v = n * q
W = h * sqrt(v)
thickness = n * p * h
dist = height_distribution(n, p)
assert abs(h * sqrt(variance(dist)) - W) < 1e-10
mu4 = fourth_moment(n, p)
steps = np.arange(n + 1)
assert abs(dist @ (steps - n * p) ** 4 / mu4 - 1) < 1e-10

# same thickness reached with a higher coverage per cycle
p_high = 0.8
n_high = round(thickness / (h * p_high))
W_high = sqrt(h * thickness * (1 - p_high))
direct_high = h * sqrt(variance(height_distribution(n_high, p_high)))
assert abs(direct_high - W_high) < 1e-10

# at fixed cycle number the roughness is largest at half coverage
p_grid = np.linspace(0.05, 0.95, 19)
v_grid = [variance(height_distribution(n, x)) for x in p_grid]
assert abs(p_grid[int(np.argmax(v_grid))] - 0.5) < 1e-9

# ---- cycle-by-cycle lattice simulation ----
rng = np.random.default_rng(12345)
L = 600
counts = np.zeros((L, L), dtype=np.int16)
for cycle in range(1, n + 1):
    counts += rng.random((L, L)) < p
    if cycle == n // 4:
        W_sim_quarter = h * counts.std()
W_sim = h * counts.std()
assert abs(W_sim / W - 1) < 0.006
assert abs(W_sim / W_sim_quarter - 2) < 0.02

# scatter of the squared roughness among patches of 30 x 30 sites
patch_w2 = counts.reshape(20, 30, 20, 30).var(axis=(1, 3))
patch_prediction = sqrt((mu4 - v**2) / 900)
# 400 patches fix a standard deviation to about 4 percent
assert abs(patch_w2.std() / patch_prediction - 1) < 0.20
image_side = 100.0
image_sites = (image_side / a) ** 2
image_scatter = sqrt((mu4 - v**2) / image_sites) / (2 * v)

# lateral averaging over blocks of 10 x 10 sites
block = 10
W_block = W / block
W_block_sim = h * counts.reshape(60, 10, 60, 10).mean(axis=(1, 3)).std()
# 3600 blocks fix a standard deviation to about 1.2 percent
assert abs(W_block_sim / W_block - 1) < 0.06

# neighbour height difference and side-wall area on the square lattice
gap = dist @ np.abs(steps[:, None] - steps[None, :]) @ dist
gap_gauss = 2 * sqrt(v / pi)
gap_sim = np.mean([np.abs(counts - np.roll(counts, 1, axis=k)).mean()
                   for k in (0, 1)])
assert abs(gap_gauss / gap - 1) < 0.01
assert abs(gap_sim / gap - 1) < 0.01
wall_ratio = 2 * h * gap / a

# ---- memory: a covered site is blocked in the next cycle ----
r = -p / (1 - p)
n_eff = n * (1 + r) / (1 - r) - 2 * r * (1 - r**n) / (1 - r) ** 2
W_memory = h * sqrt(q * n_eff)
cover_after_empty = p / (1 - p)
empty = np.zeros(n + 1)
covered = np.zeros(n + 1)
empty[0], covered[1] = 1 - p, p
for _ in range(n - 1):
    new_covered = np.zeros(n + 1)
    new_covered[1:] = cover_after_empty * empty[:-1]
    empty = (1 - cover_after_empty) * empty + covered
    covered = new_covered
assert abs((empty + covered).sum() - 1) < 1e-12
assert abs(h * sqrt(variance(empty + covered)) - W_memory) < 1e-10

# ---- fixed differences between sites: half p+s, half p-s ----
s = 0.05
W_fixed = h * sqrt(v + n * (n - 1) * s**2)
mixture = 0.5 * (height_distribution(n, p + s) + height_distribution(n, p - s))
assert abs(h * sqrt(variance(mixture)) - W_fixed) < 1e-10
s_equal = sqrt(q / (n - 1))

# ---- barrier for one expected hop before a unit is covered from above ----
waits = np.arange(1, 400)
mean_wait = float(np.sum(waits * p * (1 - p) ** (waits - 1)))
assert abs(mean_wait - 1 / p) < 1e-10
kT = constants.k * temperature / constants.e
exposure = cycle_time / p
barrier_limit = kT * log(attempt_rate * exposure)
trial_barrier = 1.0
trial_hops = attempt_rate * exposure * exp(-trial_barrier / kT)

# ---- units settle on the lowest of their site and four neighbours ----
side = 60
index = np.arange(side * side).reshape(side, side)
around = [np.roll(index, shift, axis=axis).ravel()
          for shift, axis in ((1, 0), (1, 1), (-1, 0), (-1, 1))]
# rotated neighbour orders remove a directional bias when heights tie
orders = []
for turn in range(4):
    rotated = around[turn:] + around[:turn]
    orders.append(np.column_stack([index.ravel()] + rotated).tolist())
settled = [0] * (side * side)
for cycle in range(1, n + 1):
    arrivals = rng.permutation(np.flatnonzero(rng.random(side * side) < p))
    turns = rng.integers(0, 4, len(arrivals)).tolist()
    for site, turn in zip(arrivals.tolist(), turns):
        target = min(orders[turn][site], key=settled.__getitem__)
        settled[target] += 1
    if cycle == n // 4:
        W_settled_quarter = h * float(np.std(settled))
W_settled = h * float(np.std(settled))
assert W_settled < 0.5 * W
assert W_settled / W_settled_quarter < 1.6

# ---- report ----
print(f"small surface: sites {small_sites}, cycles {small_n}, p {small_p}")
print(f"  n p(1-p) = {small_v} steps^2")
print(f"  mean w^2, independent sites = {w2_ind} steps^2")
print(f"  mean w^2, exact count = {w2_count} steps^2")
print(f"  mean w^2, sites in pairs = {w2_pair} steps^2")
print(f"rough film density = {density:.1f} g/cm3")
print(f"cube edge of one AlO1.5 unit = {cube_edge:.3f} nm")
print(f"step height h = {h:.2f} nm, site spacing a = {a:.2f} nm")
print(f"coverage p = {p:.2f}, cycles n = {n}")
print(f"growth per cycle = {p * h:.3f} nm")
print(f"mean thickness = {thickness:.2f} nm")
print(f"one-cycle variance p(1-p) = {q:.3f} steps^2")
print(f"variance after n cycles = {v:.2f} steps^2")
print(f"rms deviation = {sqrt(v):.3f} steps")
print(f"binomial roughness W = {W:.3f} nm")
print(f"W / thickness = {100 * W / thickness:.1f} percent")
print(f"simulated lattice side = {L} sites")
print(f"simulated roughness, n cycles = {W_sim:.3f} nm")
print(f"simulated roughness, n/4 cycles = {W_sim_quarter:.3f} nm")
print(f"same thickness: p = {p_high:.2f}, cycles = {n_high}")
print(f"  roughness = {W_high:.3f} nm")
print(f"image side = {image_side:.0f} nm, sites = {image_sites:.0f}")
print(f"  relative scatter of w = {100 * image_scatter:.2f} percent")
print(f"resolution block side = {block * a:.1f} nm, sites = {block**2}")
print(f"  averaged roughness, formula = {W_block:.3f} nm")
print(f"  averaged roughness, simulated = {W_block_sim:.3f} nm")
print(f"mean neighbour height difference = {gap:.3f} steps")
print(f"  in length = {h * gap:.3f} nm")
print(f"  Gaussian estimate = {gap_gauss:.3f} steps")
print(f"side-wall area / flat area = {wall_ratio:.2f}")
print(f"next-cycle blocking: correlation r = {r:.3f}")
print(f"  effective cycle number = {n_eff:.2f}")
print(f"  roughness = {W_memory:.3f} nm")
print(f"fixed site spread of p: s = {s:.3f}")
print(f"  roughness = {W_fixed:.3f} nm")
print(f"  spread that doubles the variance = {s_equal:.4f}")
print(f"temperature = {temperature:.2f} K, kT = {kT:.4f} eV")
print(f"cycle time = {cycle_time:.1f} s, attempts = {attempt_rate:.0e} 1/s")
print(f"mean time until covered from above = {mean_wait:.2f} cycles = {exposure:.1f} s")
print(f"barrier for one hop in that time = {barrier_limit:.2f} eV")
print(f"hops at a barrier of {trial_barrier:.1f} eV = {trial_hops:.0f}")
print(f"settling model: lattice side = {side} sites")
print(f"  roughness, n/4 cycles = {W_settled_quarter:.3f} nm")
print(f"  roughness, n cycles = {W_settled:.3f} nm")
print(f"  binomial W / settled roughness = {W / W_settled:.1f}")
print("no test failed")
```

Running it gives:

```
small surface: sites 4, cycles 3, p 1/4
  n p(1-p) = 9/16 steps^2
  mean w^2, independent sites = 27/64 steps^2
  mean w^2, exact count = 9/16 steps^2
  mean w^2, sites in pairs = 9/32 steps^2
rough film density = 3.0 g/cm3
cube edge of one AlO1.5 unit = 0.304 nm
step height h = 0.30 nm, site spacing a = 0.30 nm
coverage p = 0.40, cycles n = 100
growth per cycle = 0.120 nm
mean thickness = 12.00 nm
one-cycle variance p(1-p) = 0.240 steps^2
variance after n cycles = 24.00 steps^2
rms deviation = 4.899 steps
binomial roughness W = 1.470 nm
W / thickness = 12.2 percent
simulated lattice side = 600 sites
simulated roughness, n cycles = 1.469 nm
simulated roughness, n/4 cycles = 0.735 nm
same thickness: p = 0.80, cycles = 50
  roughness = 0.849 nm
image side = 100 nm, sites = 111111
  relative scatter of w = 0.21 percent
resolution block side = 3.0 nm, sites = 100
  averaged roughness, formula = 0.147 nm
  averaged roughness, simulated = 0.147 nm
mean neighbour height difference = 5.520 steps
  in length = 1.656 nm
  Gaussian estimate = 5.528 steps
side-wall area / flat area = 11.04
next-cycle blocking: correlation r = -0.667
  effective cycle number = 20.48
  roughness = 0.665 nm
fixed site spread of p: s = 0.050
  roughness = 2.095 nm
  spread that doubles the variance = 0.0492
temperature = 473.15 K, kT = 0.0408 eV
cycle time = 5.0 s, attempts = 1e+13 1/s
mean time until covered from above = 2.50 cycles = 12.5 s
barrier for one hop in that time = 1.32 eV
hops at a barrier of 1.0 eV = 2788
settling model: lattice side = 60 sites
  roughness, n/4 cycles = 0.172 nm
  roughness, n cycles = 0.195 nm
  binomial W / settled roughness = 7.6
no test failed
```
